# Transformation freedom and reference values in Drago E and C fits

## Definitions and conventions

Let acid $i$ and base $j$ form a one-to-one adduct with reaction enthalpy $\Delta H_{ij}$. Define the released enthalpy $h_{ij}=-\Delta H_{ij}$. The two-term Drago model is

$$h_{ij}=E_i^AE_j^B+C_i^AC_j^B=a_i^Tb_j ,$$

with real column vectors $a_i=(E_i^A,C_i^A)^T$ and $b_j=(E_j^B,C_j^B)^T$. Enthalpies are in kJ/mol, so all parameters are in (kJ/mol)$^{1/2}$. In the numerical equations below, this parameter unit is left out.

For $m$ acids and $n$ bases, the rows of $A$ are $a_i^T$ and the rows of $B$ are $b_j^T$. Then $H=AB^T$. Subscript 12 on $A$ or $B$ selects its first two rows. For two vectors, $\det(x,y)=x_1y_2-x_2y_1$.

The basic statement assumes that $H$ is completely known and has rank two. Incomplete data, noise and additive constants are treated separately.

## The transformation theorem

**Statement.** Two parameter sets $(A,B)$ and $(A',B')$ give the same rank-two $H$ if and only if there is an invertible real $2\times2$ matrix $M$ such that

$$A'=AM^{-1},\qquad B'=BM^T. \tag{1}$$

This $M$ is unique. For single species, $b_j'=Mb_j$ and $a_i'^T=a_i^TM^{-1}$.

If (1) holds, then

$$A'B'^T=AM^{-1}(BM^T)^T=AM^{-1}MB^T=AB^T .$$

Conversely, suppose $AB^T=A'B'^T=H$. The rank of a product cannot exceed the rank of either factor, and each factor has two columns. All four factors therefore have rank two. In particular, $A'^TA'$ is invertible, and $A'^+=(A'^TA')^{-1}A'^T$ satisfies $A'^+A'=I$. Multiplying $A'B'^T=AB^T$ from the left by $A'^+$ gives

$$B'^T=MB^T,\qquad M=A'^+A .$$

Insert this into the equality of the products: $A'MB^T=AB^T$. Since $B$ has rank two, multiplication from the right by $B(B^TB)^{-1}$ gives $A'M=A$. The rank of $A$ is two, so $M$ must also have rank two and is invertible. This proves (1). If another matrix $\widetilde M$ obeys $B'^T=\widetilde MB^T$, the same right multiplication gives $\widetilde M=M$.

The inverse acts on the acids. Written out,

$$E_A'=\frac{M_{22}E_A-M_{21}C_A}{\det M},\qquad
C_A'=\frac{-M_{12}E_A+M_{11}C_A}{\det M}.$$

Acid and base parameters must therefore come from the same table.

## Counting, and the rank-one exception

A small change that leaves $H$ fixed satisfies

$$\delta A\,B^T+A\,\delta B^T=0. \tag{2}$$

Multiply from the left by $A^+$ and set $X=-A^+\delta A$. Then $\delta B^T=XB^T$. Equation (2) becomes $(\delta A+AX)B^T=0$, hence $\delta A=-AX$. Every $2\times2$ matrix $X$ gives a solution, and $XB^T=0$ implies $X=0$. There are four free directions, so the $2(m+n)$ parameters contain $2(m+n)-4$ independent combinations.

The theorem fails if all acids have the same $C/E$ ratio. Write $A=\alpha v^T$, where $\alpha$ lists the acid strengths and $v$ is their common direction. Every base can then receive its own displacement perpendicular to $v$ without changing any enthalpy. Such separate displacements are not generally produced by one $M$.

If the bases still span the plane, (2) reads $\delta A\,B^T=-\alpha v^T\delta B^T$. Its solutions have $\delta A=-\alpha s^T$ and $v^T\delta B^T=s^TB^T$. The vector $s$ supplies two freedoms, and the base components perpendicular to $v$ supply $n$. The total is $n+2$, or seven for five bases.

## Reference values that fix the table

### Two acids

Prescribe both parameters of two acids as the rows of an invertible matrix $R$. If the original $A_{12}$ is invertible, $A_{12}M^{-1}=R$ gives

$$M=R^{-1}A_{12},\qquad B'^T=R^{-1}H_{12,:}. \tag{3}$$

Here $H_{12,:}$ contains the first two rows of $H$. The second equation follows from $RB'^T=H_{12,:}$. It gives every base parameter directly from enthalpies.

### One acid and two single base values

Another choice is $a_1'=(1,1)^T$, $E_1^{B\prime}=e$ and $C_2^{B\prime}=c$. The model for the first acid then gives the missing entries:

$$b_1'=(e,\ h_{11}-e)^T,\qquad b_2'=(h_{12}-c,\ c)^T. \tag{4}$$

If the original $b_1,b_2$ are independent, $M$ is fixed by $Mb_1=b_1'$ and $Mb_2=b_2'$. It is invertible if and only if $b_1'$ and $b_2'$ are independent:

$$\begin{aligned}
\det(b_1',b_2')&=ec-(h_{11}-e)(h_{12}-c)\\
&=eh_{12}+ch_{11}-h_{11}h_{12}\ne0 .
\end{aligned}$$

For nonzero $h_{11}$ and $h_{12}$, this means $e/h_{11}+c/h_{12}\ne1$. The numerators carry the unit acid parameter as a factor, so both ratios are dimensionless.

### Four values that do not suffice

Prescribing both parameters of one acid and one base also supplies four numbers. They must satisfy $a_1'^Tb_1'=h_{11}$, so only three are independent. If they violate this relation, they contradict the enthalpy.

To find the remaining freedom, let the chosen vectors already equal $a_1,b_1$. A further transformation must satisfy $Mb_1=b_1$ and $a_1^TM=a_1^T$. Put $N=M-I$. The condition $Nb_1=0$ makes each row of $N$ proportional to $z=(-C_1^B,E_1^B)^T$. The condition $a_1^TN=0$ makes each column proportional to $y=(-C_1^A,E_1^A)^T$. Thus

$$M=I+u\,yz^T,\qquad \det M=1+u\,z^Ty=1+u h_{11}.$$

All $u$ with a nonzero determinant are allowed.

## Fits to noisy data

A least-squares objective depends on the parameters through $AB^T$ alone. Each minimum therefore remains a minimum under (1), whatever the weights. A larger data set of the same kind does not remove this freedom.

For a complete table $D$ with equal weights, the fitted matrix can be characterized further. Let $D$ have singular values $\sigma_1\ge\sigma_2\ge\cdots$ and left singular vectors $u_k$. For a chosen two-dimensional column space with orthogonal projector $P$, the best fit is $PD$. Its squared error is

$$\|D-PD\|^2=\|D\|^2-\sum_k\sigma_k^2p_k,\qquad p_k=u_k^TPu_k .$$

Each $p_k$ lies between zero and one, and $\sum_kp_k=2$. If $\sigma_2>\sigma_3$, the sum is largest for $p_1=p_2=1$ and for no other choice. This fixes $P$ and hence the fitted matrix. The theorem then says that all minimizers are related by $M$. For incomplete or unequally weighted data, uniqueness of the fitted matrix needs a separate argument.

If references are imposed after a fit, the $h$ values in (3) and (4) must be fitted enthalpies, not the raw noisy ones. Without references, the Jacobian $J$ of the modelled enthalpies has at least the four null directions found above; incomplete data can add more. The matrix $J^TJ$ is then singular and has no ordinary inverse from which to obtain parameter covariances.

## Missing acid–base pairs

Suppose the block $K=A_{12}B_{12}^T$ is invertible. Measure every other acid with bases 1 and 2, and every other base with acids 1 and 2. The measurements give

$$a_i^T=h_{i,12}(B_{12}^T)^{-1},\qquad b_j=A_{12}^{-1}h_{12,j}.$$

Multiplication yields

$$h_{ij}=h_{i,12}(B_{12}^T)^{-1}A_{12}^{-1}h_{12,j}
=h_{i,12}K^{-1}h_{12,j}. \tag{5}$$

The whole table is therefore known and the theorem applies. This design uses $4+2(m-2)+2(n-2)=2(m+n)-4$ pairs, the number of independent parameter combinations.

The number of pairs is not a sufficient criterion. If an acid is measured with base 1 alone, its vector can be changed by any multiple of $(-C_1^B,E_1^B)^T$ without changing that measurement. Its enthalpies with bases whose vectors are not proportional to $b_1$ remain undetermined.

## Worked example

Four acids and five bases have the round parameters

$$A=\begin{pmatrix}9&3\\4&5\\7&3\\6&4\end{pmatrix},\qquad
B=\begin{pmatrix}7&4\\3&9\\8&10\\5&12\\8&7\end{pmatrix}.$$

The numerical output labels the bases, in order, as ether-like, sulfide-like, amine-like, phosphine-like and pyridine-like; these labels do not enter the calculation. The product is

$$H=\begin{pmatrix}
75&54&102&81&93\\
48&57&82&80&67\\
61&48&86&71&77\\
58&54&88&78&76
\end{pmatrix}\ \text{kJ/mol}.$$

Choose $a_1'=(1,1)^T$, $e=50$ and $c=40$. Equation (4) gives $b_1'=(50,25)^T$ and $b_2'=(14,40)^T$. The reference sum is $50/75+40/54=1.41$, so the choice is valid. With $e=50$ retained, $c=18$ would make the sum one and the transformation singular.

For acid 3, the two anchor bases require

$$50E+25C=61,\qquad14E+40C=48.$$

The determinant is $50\cdot40-25\cdot14=1650$. Hence

$$E=\frac{61\cdot40-25\cdot48}{1650}=0.752,\qquad
C=\frac{50\cdot48-14\cdot61}{1650}=0.937.$$

The new vector of base 3 is $(51.608,50.392)^T$. Its product with the new acid vector is 86 kJ/mol, or 0.891 eV per adduct, as in the old table. Combining the old acid 3 with the new base 3 would instead give $7(51.608)+3(50.392)=512$ kJ/mol, which has no meaning in either table.

Equation (5) recovers the same entry from the anchors. Here $\det K=75\cdot57-54\cdot48=1683$, and

$$K^{-1}\begin{pmatrix}102\\82\end{pmatrix}
=\frac1{1683}\begin{pmatrix}57\cdot102-54\cdot82\\-48\cdot102+75\cdot82\end{pmatrix}
=\begin{pmatrix}0.8235\\0.7451\end{pmatrix}.$$

Thus $h_{33}=61(0.8235)+48(0.7451)=86$ kJ/mol. The anchor design needs 14 of the 20 pairs and leaves four freedoms. A different set of 16 pairs, with acid 4 measured against base 1 alone, leaves five. Adding $\tfrac12(-4,7)^T$ to acid 4 keeps every measured value but changes its prediction with base 2 from 54 to 79.5 kJ/mol.

The insufficient reference choice can also be seen here. With acid 1 and base 1 held at their old values, acid 2 can change from $(4,5)^T$ to $(5.056,3.152)^T$. Its enthalpy with base 1 remains $5.056\cdot7+3.152\cdot4=48.0$ kJ/mol, and the other acids and bases change together so that all of $H$ is preserved.

Six fits were made to one copy of $H$ with random errors of standard deviation 1 kJ/mol. The noisy table has $\sigma_2=19.5$ and $\sigma_3=1.25$ kJ/mol, so its best rank-two matrix is unique. Across different starts, one parameter varied by as much as 73 (kJ/mol)$^{1/2}$. After acids 1 and 2 were fixed, the largest variation was at rounding level. The first spread depends on the starts and is not an experimental uncertainty. Fixing references does not remove the error caused by noise.

## What the E and C shares can mean

The E share of an adduct is $f=E_AE_B/h$. For acid 3 and base 3 it is $56/86=65\%$ in the old table and 45% in the new one. Both tables predict the same enthalpies, so these data cannot select either share as the electrostatic part.

Without a sign restriction, any real share $s$ is possible for a pair with $h\ne0$. Let $m_1^T,m_2^T$ be the rows of $M$, and choose

$$m_1=\frac{sh}{|b|^2}b+u b_\perp,\qquad m_2=a-m_1,\qquad b_\perp=(-C_B,E_B)^T.$$

Since $m_1+m_2=a$, the new acid is $(1,1)^T$. Since $m_1^Tb=sh$, the new share is $s$. The determinant is

$$\det M=\det(m_1,a)=\frac{sh}{|b|^2}\det(b,a)-uh ,$$

because $\det(b_\perp,a)=-h$. A suitable $u$ makes it nonzero.

Positive parameters restrict this freedom. Take the old parameters as positive and first let $\det M>0$. Positivity of the new bases requires $m_1^Tb_j>0$ and $m_2^Tb_j>0$. The acids obey $a_i=E_i'm_1+C_i'm_2$, so positive acid parameters require every $a_i$ to lie between $m_1$ and $m_2$. Taking the determinant of this relation with $m_2$ gives $E_i'$, and hence

$$f=\frac{\det(a,m_2)\,(m_1^Tb)}{\det(m_1,m_2)\,h}. \tag{6}$$

The lengths of $m_1$ and $m_2$ cancel. Let their directions have angles $\theta_1,\theta_2$. For unit vectors, differentiation gives

$$\frac{\partial}{\partial\theta_1}\frac{m_1^Tb}{\det(m_1,m_2)}
=\frac{m_2^Tb}{\det(m_1,m_2)^2}>0,$$

$$\frac{\partial}{\partial\theta_2}\frac{\det(a,m_2)}{\det(m_1,m_2)}
=\frac{\det(m_1,a)}{\det(m_1,m_2)^2}>0 .$$

The last sign follows from $\det(m_1,a)=C'\det(m_1,m_2)$. The share therefore rises with both angles, and its limits lie at the ends of their allowed intervals.

In the example, the extreme acids are 1 and 2, and the extreme bases are 1 and 2. The direction of $m_1$ runs from $(9,-3)$, perpendicular to base 2, to $(9,3)$, along acid 1. That of $m_2$ runs from $(4,5)$, along acid 2, to $(-4,7)$, perpendicular to base 1. For acid 3 and base 3, (6) gives

$$f_{\min}=\frac{23\cdot42}{57\cdot86}=0.197,\qquad
f_{\max}=\frac{61\cdot102}{75\cdot86}=0.965 .$$

Strictly positive parameters approach these limits without reaching them, because some parameter vanishes at each corner. A negative $\det M$ corresponds to exchanging the names E and C, which replaces $f$ by $1-f$.

Some information about the ratios survives. Let $r_j=C_j^B/E_j^B$ for four bases with nonzero $E_j^B$ and distinct ratios. Since $\det(b_j,b_k)=E_j^BE_k^B(r_k-r_j)$, the E factors cancel in

$$\chi=\frac{(r_1-r_3)(r_2-r_4)}{(r_1-r_4)(r_2-r_3)}
=\frac{D_{13}D_{24}}{D_{14}D_{23}},$$

where $D_{jk}=h_{1j}h_{2k}-h_{1k}h_{2j}=\det(a_1,a_2)\det(b_j,b_k)$. If $a_1$ and $a_2$ are independent, $\chi$ therefore follows from enthalpies alone. Here

$$\chi=\frac{1254(-297)}{2112(-1386)}=0.127 .$$

## A constant for each acid

Some acids need an additive term, $h_{ij}=a_i^Tb_j+W_i$. If the acid must first leave a dimer, $W_i$ is negative. The enlarged model permits

$$b_j'=Mb_j+t,\qquad a_i'^T=a_i^TM^{-1},\qquad W_i'=W_i-a_i'^Tt,$$

since the two terms containing $t$ cancel. Conversely, $h_{ij}-h_{i1}=a_i^T(b_j-b_1)$ contains no $W_i$. If the acids and the base differences both span the plane, the theorem fixes one $M$ for these differences. Setting $t=b_1'-Mb_1$ then gives the stated transformation, and equality of the enthalpies fixes $W_i'$.

There are now six freedoms: four in $M$ and two in $t$. Requiring $W=0$ for two acids with independent vectors gives two equations $a_i'^Tt=0$, hence $t=0$, and restores four.

## Relation to precursor adducts

The example's enthalpies, 48 to 102 kJ/mol, are meant to have the order of magnitude of those for trimethylgallium and trimethylaluminium with common donors. The parameters are round model values, not fits to these compounds. Trimethylaluminium breaks the one-to-one assumption when the measurement starts from its dimer. Assume that opening the dimer costs 40 kJ/mol per monomer. Subtracting this from all enthalpies of acid 1 shifts them by 40 kJ/mol, yet the best two-term fit misses no entry by more than 4.5 kJ/mol. With random errors of 1 kJ/mol, such a misfit would still be noticeable. A shift of 10 kJ/mol would leave a largest misfit of 0.98 kJ/mol; with the same random errors, a chi-square test at the 95% level would miss it in about six tables out of ten. A residual at noise level therefore does not show that $W$ is absent.

Steric repulsion need not follow the two-term form either. An assumed strain of 10 kJ/mol in the acid 3–base 3 pair leaves a largest residual of 5.0 kJ/mol.

Temperature matters less here, as an estimate for ideal gases shows; enthalpies measured in solution carry further terms that this estimate omits. When two nonlinear gas molecules combine, classical translation, rotation and the pressure–volume term lose $4RT$. Six new vibrations add between zero and $6RT$ if they range from frozen to classical, with the other internal modes unchanged. From 298 to 400 K, $h$ then changes by between $+3.4$ and $-1.7$ kJ/mol. Applied equally to all pairs, these limiting shifts leave residuals below 0.1 kJ/mol, but the predicted enthalpies still move by nearly the full shift. The vibrational part differs between adducts, and such differences are not absorbed as well: shifts scattered at random over the whole range from pair to pair leave a largest residual of typically 1.7 kJ/mol. The numerical output lists the remaining values.

## Table of computed values

```
E,C in (kJ/mol)^(1/2); H = -Delta H in kJ/mol
Acid 1: old E,C = 9.000, 3.000; new = 1.000, 1.000
Acid 2: old E,C = 4.000, 5.000; new = 0.300, 1.320
Acid 3: old E,C = 7.000, 3.000; new = 0.752, 0.937
Acid 4: old E,C = 6.000, 4.000; new = 0.588, 1.144
Base 1 ether-like: old E,C = 7.000, 4.000; new = 50.000, 25.000
Base 2 sulfide-like: old E,C = 3.000, 9.000; new = 14.000, 40.000
Base 3 amine-like: old E,C = 8.000, 10.000; new = 51.608, 50.392
Base 4 phosphine-like: old E,C = 5.000, 12.000; new = 26.392, 54.608
Base 5 pyridine-like: old E,C = 8.000, 7.000; new = 54.667, 38.333
H acid 1, bases 1-5 (kJ/mol): [ 75.  54. 102.  81.  93.]
H acid 2, bases 1-5 (kJ/mol): [48. 57. 82. 80. 67.]
H acid 3, bases 1-5 (kJ/mol): [61. 48. 86. 71. 77.]
H acid 4, bases 1-5 (kJ/mol): [58. 54. 88. 78. 76.]
Largest change of H between tables: 2.8e-14 kJ/mol
M from old to new, row 1: [ 7.7255 -1.0196]
M from old to new, row 2: [1.2745 4.0196]
det M = 32.3529
Mixed reference e = 50.0, c = 40.0
e/h11 + c/h12 = 1.4074; singular c = 18.000
Freedoms, complete data: 4
Freedoms, acids with one C/E ratio: 7
Measured pairs 14, well placed: freedoms 4
Measured pairs 16, poorly placed: freedoms 5
Unmeasured acid 4 + base 2: 54.0 or 79.5 kJ/mol
Freedoms, W for every acid: 6
Freedoms, W for acid 1 only: 4
Freedoms removed by two acids: 4
Freedoms removed by mixed: 4
Freedoms removed by one acid and one base: 3
One acid/base fixed: acid 2 E,C = 5.056, 3.152
Acid 3 + base 3: H = 86.00 kJ/mol = 0.8913 eV
Its E share, old table: 65.12 %
Its E share, new table: 45.10 %
Positive-parameter limits, det M > 0: 19.71 to 96.47 %
Invariant base cross-ratio: 0.12723
Noise standard deviation: 1.0 kJ/mol; fits: 6
Noisy singular values (kJ/mol): [327.808  19.519   1.251   0.458]
Largest parameter spread, no references: 73.201
Largest parameter spread, two acids fixed: 2.6e-14
Dimer cost 40.0; max misfit 4.461 kJ/mol
Pair strain 10.0; max misfit 5.045 kJ/mol
Temperatures: 298.15 and 400.00 K
Thermal H shift 3.387; misfit 0.065 kJ/mol
Thermal H shift -1.694; misfit 0.036 kJ/mol
```
